# The Pockels coefficient of a ferroelectric film near its transition: verification in Python

```python
# RESULT UNDER TEST: for a second-order ferroelectric with energy density
#   F = (a/2)(T-Tc) P^2 + (b/4) P^4 - E P
# and optical impermeability 1/n^2 = 1/n0^2 + g P^2, the Pockels coefficient
#   r = d(1/n^2)/dE at E -> 0 is g / sqrt(a b (Tc-T)) below Tc.
# P polarisation, E field, T temperature, Tc transition temperature,
# a and b Landau coefficients, g quadratic polarisation-optic coefficient,
# chi = dP/dE (including eps0), t = Tc - T. SI units inside the program.
# Model inputs are round, in the rough regime of a clamped perovskite film.
import numpy as np
from scipy import constants, optimize

eps0, kB = constants.epsilon_0, constants.k
Tc, T_use, curie = 350.0, 300.0, 1.0e5
a, b, g, n0 = 1 / (eps0 * curie), 2.5e9, 0.10, 2.3
gap, volts, wavelength = 2.0e-6, 1.0, 1.55e-6
t = Tc - T_use
A = -a * t
drive = volts / gap


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


def well(A, b, E, c=0.0, branch=1):
    """Root of A P + b P^3 + c P^5 = E in the upper or lower well."""
    roots = np.roots([c, 0, b, 0, A, -E])
    real = roots[abs(roots.imag) < 1e-7 * abs(roots).max()].real
    P = real.max() if branch > 0 else real.min()
    for _ in range(3):  # Newton polishing
        P -= (A*P + b*P**3 + c*P**5 - E) / (A + 3*b*P**2 + 5*c*P**4)
    return P


def slope(A, b, g, c=0.0, bias=0.0, branch=1):
    """Finite-difference d(g P^2)/dE from the equation of state."""
    h = 1e-4 * (bias if bias else abs(A * well(A, b, 0.0, c)))
    up = well(A, b, bias + h, c, branch)
    down = well(A, b, bias - h, c, branch)
    return g * (up**2 - down**2) / (2 * h)


def r_law(t):
    return g / np.sqrt(a * b * t)


# Spontaneous state by direct minimisation of the energy
Ps, chi, r = np.sqrt(a * t / b), 1 / (2 * a * t), r_law(t)
lowest = optimize.minimize_scalar(
    lambda P: A * P**2 / 2 + b * P**4 / 4, bounds=(0.01, 0.5),
    method="bounded", options={"xatol": 1e-11})
assert close(lowest.x, Ps, 1e-6)
h = 1e-4 * a * t * Ps
chi_num = (well(A, b, h) - well(A, b, -h)) / (2 * h)
assert close(chi_num, chi, 1e-6)

# Pockels coefficient and the three exponents over four decades
distances = np.logspace(-2, 2, 17)
r_num, p_num, chi_list = [], [], []
for d in distances:
    p0 = well(-a * d, b, 0.0)
    step = 1e-4 * a * d * p0
    p_num.append(p0)
    chi_list.append((well(-a*d, b, step) - well(-a*d, b, -step)) / (2*step))
    r_num.append(slope(-a * d, b, g))
assert np.allclose(r_num, r_law(distances), rtol=1e-6, atol=0)
exponents = [np.polyfit(np.log(distances), np.log(y), 1)[0]
             for y in (p_num, chi_list, r_num)]
assert np.allclose(exponents, [0.5, -1.0, -0.5], atol=1e-5)
r_use_num = slope(A, b, g)
assert close(slope(A, b, g, branch=-1), -r, 1e-6)

# Without a quartic term the exponent is different
c6 = 1.0e10
tri = np.log(slope(-10*a, 0.0, g, c6) / slope(-a, 0.0, g, c6)) / np.log(10)
assert abs(tri + 0.75) < 1e-5

# Above Tc: no linear effect, a quadratic one remains
E_small = 1e3
kerr = g * well(20 * a, b, E_small)**2 / E_small**2
assert close(kerr, g / (20 * a)**2, 1e-5)
assert abs(slope(20 * a, b, g, bias=1.0)) < 1e-5 * r

# Second order in the field, and the ideal switching field
h2 = 1e-3 * a * t * Ps
second = g * (well(A, b, h2)**2 + well(A, b, -h2)**2
              - 2 * well(A, b, 0.0)**2) / (2 * h2**2)
assert close(second, -2 * g * chi**2, 1e-4)
E_switch = 2 * a * t * Ps / (3 * np.sqrt(3))
turn = optimize.minimize_scalar(lambda P: (A * P + b * P**3) / 1e6,
                                bounds=(0, Ps), method="bounded")
assert close(-turn.fun * 1e6, E_switch, 1e-6)

# In the well along a fixed bias, r has a finite maximum located at Tc
peak = optimize.minimize_scalar(
    lambda x: -1e12 * slope(a * x, b, g, bias=drive),
    bounds=(-30, 25), method="bounded", options={"xatol": 1e-6})
r_peak = (2 * g / 3) * b**(-2 / 3) * drive**(-1 / 3)
assert abs(peak.x) < 1e-2 and close(-peak.fun * 1e-12, r_peak, 1e-6)


# Refractive index, its field slope and its thermal drift
def index(P):
    return 1 / np.sqrt(1 / n0**2 + g * P**2)


n = index(Ps)
dn_dE = (index(well(A, b, h)) - index(well(A, b, -h))) / (2 * h)
assert close(dn_dE, -n**3 * r / 2, 1e-6)
dn_dT = (index(well(A + 0.1*a, b, 0.0)) - index(well(A - 0.1*a, b, 0.0))) / 0.2
assert close(dn_dT, n**3 * g * a / (2 * b), 1e-4)
dn_linear = -n**3 * r * drive / 2
dn_full = index(well(A, b, drive)) - n
half_wave = wavelength * gap / (n**3 * r)
phase_length = 1e-3  # m, used to find the half-wave voltage from the phase
phase_per_volt = 2 * np.pi * abs(dn_dE) / gap * phase_length / wavelength
assert close(np.pi / phase_per_volt * phase_length, half_wave, 1e-6)

# Neglected: sixth-order energy, reversed domains, spread of Tc
r_six = slope(A, b, g, c6)
reversed_part = 0.10
r_domains = ((1 - reversed_part) * slope(A, b, g)
             + reversed_part * slope(A, b, g, branch=-1))
assert close(r_domains, (1 - 2 * reversed_part) * r, 1e-6)
spread = 10.0
nodes, weights = np.polynomial.hermite_e.hermegauss(8)
r_spread = sum(w * slope(-a * (t + spread * x), b, g)
               for x, w in zip(nodes, weights)) / weights.sum()

# Neglected: thin dielectric layers at the electrodes, in series with the film
layer, eps_layer = 2.0e-9, 50.0


def series_slope(fixed_charge):
    def state(V):
        def balance(P):
            field = (V - (P - fixed_charge) * layer / (eps0 * eps_layer)) \
                / (gap + layer / eps_layer)
            return A * P + b * P**3 - field
        return optimize.brentq(balance, 0.7*Ps, 1.3*Ps, xtol=1e-16, rtol=1e-15)
    V = 0.01
    return g * (state(V)**2 - state(-V)**2) / (2 * V / gap)


N = layer / (eps0 * eps_layer * gap)
r_bare, r_screened = series_slope(0.0), series_slope(Ps)
assert close(r_bare, r_law(t - N / a), 1e-3)
assert close(r_screened, 2 * g * Ps / (2 * a * t + N), 1e-3)

# Neglected: out-of-plane strain x = Q P^2 that cannot follow fast modulation
Q, elastic, photoelastic = -0.01, 2.0e11, 0.2
b_frozen = b + 2 * Q**2 * elastic
g_frozen = g - photoelastic * Q
frozen_ratio = g_frozen / g * b / b_frozen
for d in (t, 1.0):
    strain = Q * a * d / b
    A_frozen = -a * d - 2 * Q * elastic * strain
    assert close(slope(A_frozen, b_frozen, g_frozen) / r_law(d),
                 frozen_ratio, 1e-6)

# Neglected: relaxation, (tau1/eps0) dP/dt = E - dF/dP at E = 0 work term
tau1, frequency = 1.0e-15, 40e9
tau = tau1 * chi / eps0
omega, amplitude, steps = 2 * np.pi * frequency, 1e4, 400
dt = 1 / (frequency * steps)


def rate(time, P):
    force = amplitude * np.sin(omega * time) - A * P - b * P**3
    return force * eps0 / tau1


P, total = Ps, 0.0
for k in range(4 * steps):
    time = k * dt
    if k >= 3 * steps:
        total += g * (P**2 - Ps**2) * np.exp(1j * omega * time)
    k1 = rate(time, P)
    k2 = rate(time + dt / 2, P + dt * k1 / 2)
    k3 = rate(time + dt / 2, P + dt * k2 / 2)
    k4 = rate(time + dt, P + dt * k3)
    P += dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
fast_ratio = 2 * abs(total) / steps / (r * amplitude)
assert close(fast_ratio, 1 / np.sqrt(1 + (omega * tau)**2), 1e-4)

# Neglected: fluctuations; correlation length from a decaying edge disturbance
gradient = 5.0e-10
xi = np.sqrt(gradient * chi)
dx, size = 0.05e-9, 600
matrix = (np.diag(np.full(size, 1 / chi_num + 2 * gradient / dx**2))
          - np.diag(np.full(size - 1, gradient / dx**2), 1)
          - np.diag(np.full(size - 1, gradient / dx**2), -1))
source = np.zeros(size)
source[0] = gradient / dx**2
profile = np.linalg.solve(matrix, source)
assert close(80 * dx / np.log(profile[20] / profile[100]), xi, 1e-3)
fluct = kB * T_use * chi / (4 * np.pi / 3 * xi**3 * Ps**2)
t_fluct = t * fluct**2
breakdown = 1.0e8  # V/m, rough

pm = 1e12
print(f"Tc, T of use: {Tc:.0f}, {T_use:.0f} K; Curie constant {curie:.0e} K")
print(f"a = {a:.4e} J m/(C^2 K); b = {b:.2e} J m^5/C^4")
print(f"g = {g:.2f} m^4/C^2; n0 = {n0:.2f}")
print(f"gap {gap*1e6:.1f} um; drive {volts:.1f} V; "
      f"wavelength {wavelength*1e9:.0f} nm")
print(f"drive field = {drive/1e8:.4f} MV/cm")
print(f"Ps = {Ps*100:.2f} uC/cm2; minimised {lowest.x*100:.2f} uC/cm2")
print(f"chi/eps0 = {chi/eps0:.1f}; numerical {chi_num/eps0:.1f}")
print(f"r formula = {r*pm:.2f} pm/V; numerical {r_use_num*pm:.2f} pm/V")
print("fitted exponents Ps, chi, r: "
      + ", ".join(f"{x:.4f}" for x in exponents))
print(f"exponent of r with b = 0: {tri:.4f}")
print("Table: t (K), Ps (uC/cm2), chi/eps0, r (pm/V), r at bias (pm/V)")
for d in (50.0, 20.0, 10.0, 5.0, 1.0):
    print(f"  {d:4.0f} {100*np.sqrt(a*d/b):7.2f} {curie/(2*d):9.0f} "
          f"{r_law(d)*pm:8.1f} {slope(-a*d, b, g, bias=drive)*pm:8.1f}")
print(f"bias in table = {drive/1e8:.4f} MV/cm")
print(f"largest r in the well along this bias = {r_peak*pm:.1f} pm/V, at T = Tc")
print(f"numerical peak = {-peak.fun:.1f} pm/V, "
      f"|T-Tc| = {abs(peak.x):.4f} K")
print(f"quadratic effect at Tc+20 K = {kerr:.3e} m^2/V^2")
print(f"n in polar state = {n:.4f}")
print(f"index change, linear = {dn_linear:.3e}; full = {dn_full:.3e}")
print(f"half-wave voltage x length = {half_wave*100:.4f} V cm")
print(f"nonlinearity chi E/Ps = {100*chi*drive/Ps:.2f} %")
print(f"ideal switching field = {E_switch/1e8:.4f} MV/cm")
print(f"drive / rough breakdown ({breakdown/1e8:.0f} MV/cm) = "
      f"{drive/breakdown:.4f}")
print(f"sixth-order coefficient = {c6:.1e} J m^9/C^6")
print(f"r with sixth-order term = {r_six*pm:.1f} pm/V "
      f"({100*(r_six/r-1):+.1f} %)")
print(f"r with {100*reversed_part:.0f} % reversed domains = "
      f"{r_domains*pm:.1f} pm/V")
print(f"Tc spread {spread:.0f} K changes mean r by "
      f"{100*(r_spread/r-1):+.2f} %")
print(f"electrode layers: total {layer*1e9:.0f} nm, "
      f"permittivity {eps_layer:.0f}")
print(f"  unscreened: Tc lower by {N/a:.2f} K, r {100*(r_bare/r-1):+.2f} %")
print(f"  Ps screened: r {100*(r_screened/r-1):+.2f} %")
print(f"strain: Q = {Q:.2f} m^4/C^2, stiffness {elastic/1e9:.0f} GPa, "
      f"p = {photoelastic:.1f}")
print(f"  frozen strain: b {100*(b_frozen/b-1):+.2f} %, "
      f"g {100*(g_frozen/g-1):+.2f} %, r {100*(frozen_ratio-1):+.2f} %")
print(f"relaxation time per unit chi/eps0 = {tau1*1e15:.1f} fs")
print(f"relaxation time = {tau*1e12:.2f} ps; at t = 1 K "
      f"{tau*t*1e12:.1f} ps")
print(f"r at {frequency/1e9:.0f} GHz / static r = {fast_ratio:.4f}")
print(f"bandwidth = {1e-9/(2*np.pi*tau):.1f} GHz; at t = 1 K "
      f"{1e-9/(2*np.pi*tau*t):.2f} GHz")
print(f"thermal drift dn/dT = {dn_dT:.3e} per K")
print(f"drift equal to drive signal = {abs(dn_full)/dn_dT:.2f} K")
print(f"relative change of r on warming = {100/(2*t):.2f} % per K")
print(f"gradient coefficient = {gradient:.1e} J m^3/C^2")
print(f"correlation length = {xi*1e9:.2f} nm")
print(f"fluctuation bound, variance/Ps^2 = {fluct:.4f}")
print(f"bound with kB*T held at T of use reaches one near t = {t_fluct:.3f} K")
print("no test failed")
```

Output:

```
Tc, T of use: 350, 300 K; Curie constant 1e+05 K
a = 1.1294e+06 J m/(C^2 K); b = 2.50e+09 J m^5/C^4
g = 0.10 m^4/C^2; n0 = 2.30
gap 2.0 um; drive 1.0 V; wavelength 1550 nm
drive field = 0.0050 MV/cm
Ps = 15.03 uC/cm2; minimised 15.03 uC/cm2
chi/eps0 = 1000.0; numerical 1000.0
r formula = 266.15 pm/V; numerical 266.15 pm/V
fitted exponents Ps, chi, r: 0.5000, -1.0000, -0.5000
exponent of r with b = 0: -0.7500
Table: t (K), Ps (uC/cm2), chi/eps0, r (pm/V), r at bias (pm/V)
    50   15.03      1000    266.1    252.0
    20    9.51      2500    420.8    351.6
    10    6.72      5000    595.1    409.7
     5    4.75     10000    841.6    439.9
     1    2.13     50000   1881.9    455.2
bias in table = 0.0050 MV/cm
largest r in the well along this bias = 456.0 pm/V, at T = Tc
numerical peak = 456.0 pm/V, |T-Tc| = 0.0000 K
quadratic effect at Tc+20 K = 1.960e-16 m^2/V^2
n in polar state = 2.2864
index change, linear = -7.953e-04; full = -7.730e-04
half-wave voltage x length = 0.0975 V cm
nonlinearity chi E/Ps = 2.95 %
ideal switching field = 0.0327 MV/cm
drive / rough breakdown (1 MV/cm) = 0.0050
sixth-order coefficient = 1.0e+10 J m^9/C^6
r with sixth-order term = 237.4 pm/V (-10.8 %)
r with 10 % reversed domains = 212.9 pm/V
Tc spread 10 K changes mean r by +1.66 %
electrode layers: total 2 nm, permittivity 50
  unscreened: Tc lower by 2.00 K, r +2.06 %
  Ps screened: r -1.96 %
strain: Q = -0.01 m^4/C^2, stiffness 200 GPa, p = 0.2
  frozen strain: b +1.60 %, g +2.00 %, r +0.39 %
relaxation time per unit chi/eps0 = 1.0 fs
relaxation time = 1.00 ps; at t = 1 K 50.0 ps
r at 40 GHz / static r = 0.9698
bandwidth = 159.2 GHz; at t = 1 K 3.18 GHz
thermal drift dn/dT = 2.700e-04 per K
drift equal to drive signal = 2.86 K
relative change of r on warming = 1.00 % per K
gradient coefficient = 5.0e-10 J m^3/C^2
correlation length = 2.10 nm
fluctuation bound, variance/Ps^2 = 0.0416
bound with kB*T held at T of use reaches one near t = 0.087 K
no test failed
```
